# Why a Wafer Flattened at One Temperature Bows at Another

**Q:** My wafer has tensile tungsten on the front. I put tensile silicon nitride on the back and adjusted its thickness until the wafer was flat at room temperature. At 673 K it is bowed again. What did I balance?

**A:** You balanced two forces per unit width at one temperature. For each film define

$$S=\sigma t ,$$

where $t$ is the thickness and $\sigma$ is the stress the film has when the wafer is held flat and free of mechanical strain. Tension is positive. If a face carries several films, their $S$ values add.

To see how $S$ bends the wafer, let $z$ run from its mid-plane toward the front and measure strain from the wafer's own free thermal expansion:

$$\eta(z)=\eta_0-\kappa z .$$

Positive $\kappa$ shortens the front, so the edge rises on the front side. With equal strain in both in-plane directions, a layer of biaxial modulus $M$ stores energy $M\times(\text{strain})^2$ per volume. Integrating over a wafer of thickness $h$ gives $M_s(h\eta_0^2+h^3\kappa^2/12)$ per area; the cross term vanishes because it is odd in $z$.

A film with misfit strain $m=\sigma/M$ on the front stores

$$Mt\left(m+\eta_0-\tfrac{\kappa h}{2}\right)^2\simeq Mtm^2+2S\left(\eta_0-\tfrac{\kappa h}{2}\right).$$

The dropped square is at most about $4Mt/(M_sh)$ times the wafer's own energy, which is small for a thin film. On the back the sign of $\kappa$ changes. The total is

$$U=\text{const}+M_sh\eta_0^2+\frac{M_sh^3\kappa^2}{12}+2(S_f+S_b)\eta_0-(S_f-S_b)h\kappa .$$

Setting $\partial U/\partial\eta_0=0$ gives $\eta_0=-(S_f+S_b)/(M_sh)$: the sum compresses the wafer. Setting $\partial U/\partial\kappa=0$ gives $M_sh^3\kappa/6=(S_f-S_b)h$, hence

$$\kappa=\frac{6(S_f-S_b)}{M_sh^2}.$$

The difference bends it. These formulas contain no physical constants, so they hold in any consistent units, atomic units included.

**Q:** Silicon is anisotropic. Which modulus belongs there?

**A:** For a (001) wafer, equal in-plane strains $\varepsilon$ and no normal stress require $c_{11}\varepsilon_z+2c_{12}\varepsilon=0$. Substituting $\varepsilon_z=-2c_{12}\varepsilon/c_{11}$ into $\sigma=(c_{11}+c_{12})\varepsilon+c_{12}\varepsilon_z$ gives

$$M_s=c_{11}+c_{12}-\frac{2c_{12}^2}{c_{11}} .$$

Equal biaxial strain has no shear in any in-plane axes, so $c_{44}$ does not enter. With rough constants $c_{11}=166$ and $c_{12}=64$ GPa, $M_s=180.7$ GPa.

**Q:** Now heat the wafer. Why doesn't the balance survive?

**A:** A film that expands more than silicon loses tension; one that expands less gains it. Let $\Theta(T)=\int_{T_0}^{T}\alpha\,dT'$ be the free thermal strain since the flat temperature $T_0$, and let $K=Mt$, with $M$ held constant. The misfit changes by $-(\Theta_i-\Theta_s)$, so

$$S_i(T)=S_i(T_0)-K_i[\Theta_i(T)-\Theta_s(T)],\qquad S_i'=-K_i(\alpha_i-\alpha_s).$$

You made $S_f(T_0)=S_b(T_0)$. What remains at $T_1$ is

$$S_f(T_1)-S_b(T_1)=\int_{T_0}^{T_1}(S_f'-S_b')\,dT .$$

The wafer is flat at $T_1$ if and only if this integral vanishes. It is flat throughout an interval if and only if the slopes agree throughout: a difference that stays zero has zero derivative, and a zero derivative preserves the initial zero. Adjusting one thickness sets one value and leaves no freedom to set the slope.

**Q:** Put numbers on my case.

**A:** Take a 300 mm wafer, so $R=150$ mm, with $h=775$ µm. The film parameters are rough typical values, with stresses quoted at 298 K:

- tungsten: $M=570$ GPa, $\alpha=4.5$ ppm/K, $\sigma=1000$ MPa, $t=0.5$ µm;
- silicon nitride: $M=200$ GPa, $\alpha=2.0$ ppm/K, $\sigma=800$ MPa.

For silicon I use a rough smooth curve, with $x=T-298$ K:

$$\alpha_s=\left[4.0-1.4e^{-x/(150\,\mathrm K)}\right]\ \text{ppm/K}.$$

It rises from 2.60 to 3.89 ppm/K at 673 K. Its integral is $4.0(375)-210(1-e^{-2.5})=1307$ ppm.

The tungsten has $S_f=1000\times0.5=500$ N/m, using 1 MPa µm = 1 N/m. Balance requires $500/800=0.625$ µm of nitride. Then $K_f=285000$ N/m and $K_b=125000$ N/m. At 673 K,

$$S_f=500-285000(1687.5-1307.2)\times10^{-6}=391.6\ \text{N/m},$$

$$S_b=500-125000(750-1307.2)\times10^{-6}=569.7\ \text{N/m}.$$

The tungsten has relaxed while the nitride has tightened. The mismatch is $-178.0$ N/m, or $-11.11$ eV/Å².

For a shallow bowl the edge height is $b=\kappa R^2/2=3R^2(S_f-S_b)/(M_sh^2)$, which is 0.622 µm per N/m here. The bow is therefore about $-111$ µm: the edge has dropped on the front side. Without the back film it would be 311 µm at 298 K and 244 µm at 673 K.

**Q:** Could I choose the nitride thickness for 673 K instead?

**A:** Yes. At 673 K the nitride stress is 911.4 MPa, so you need $391.6/911.4=0.430$ µm. At 298 K that film supplies only $0.4297\times800=344$ N/m against 500 N/m, and the bow is 97 µm. The error has moved to the other temperature.

**Q:** Can one nitride thickness ever give two flat temperatures?

**A:** For some film pairs it can, but the slope difference must then change sign between the two temperatures or vanish throughout. With the films above, no nitride thickness does it between 298 and 673 K: tungsten expands more than silicon and the nitride less, so $S_f'<0$ and $S_b'>0$ whatever the nitride thickness. The 298 K design shows how far off a second flat temperature is. For constant film expansions and a wafer flat at $T_0$,

$$S_f-S_b=-(K_f\alpha_f-K_b\alpha_b)x+(K_f-K_b)\Theta_s .$$

For $K_f\ne K_b$, a second zero requires the mean silicon expansion $\Theta_s/x$ to equal

$$\frac{K_f\alpha_f-K_b\alpha_b}{K_f-K_b}=\frac{1.2825-0.2500}{160000}=6.45\ \text{ppm/K}.$$

The silicon curve stays below 4.0 ppm/K, so heating your 298 K design gives no second flat temperature in this model.

**Q:** Suppose I find a back film whose slope matches at room temperature. Am I safe?

**A:** Only if the slope difference stays zero. Equal slopes at $T_0$ mean $K_f\alpha_f-K_b\alpha_b=(K_f-K_b)\alpha_s(T_0)$. Inserting this above leaves

$$S_f-S_b=(K_f-K_b)\left[\Theta_s(T)-\alpha_s(T_0)x\right].$$

If silicon's expansion were constant, the bracket would vanish. Because it varies, flatness at every temperature requires, for films of constant expansion, $K_f=K_b$ and $K_f\alpha_f=K_b\alpha_b$, with sums over the back films if there are several. The same film at the same thickness on both faces satisfies both conditions.

A control case separates the two statements. Replace the nitride by 0.5 µm of an invented film with $M=285$ GPa, $\alpha=6.4$ ppm/K and $\sigma=1000$ MPa. Its slope at 298 K equals tungsten's, $-0.5415$ N/m/K, although its $K$ is half as large. I minimised the energy of the complete layered plate numerically, with all film thicknesses reduced a thousandfold and the bow scaled back up. With silicon fixed at 2.6 ppm/K, the bow stayed below 0.01 µm at five temperatures up to 673 K. With the varying expansion it reached 29.5 µm at 673 K, as the formula predicts.

**Q:** Can two ordinary back films give me the missing adjustment?

**A:** Add titanium nitride with rough values $M=600$ GPa, $\alpha=9.4$ ppm/K and a stress of 500 MPa at 298 K. It expands much more than silicon and reaches $-831$ MPa at 673 K. For thicknesses $t_1$ of silicon nitride and $t_2$ of titanium nitride, in µm, flatness at both ends requires

$$800t_1+500t_2=500,\qquad 911.4t_1-830.7t_2=391.6 .$$

The solution is $t_1=0.546$ and $t_2=0.127$. Both are positive, which the algebra alone does not guarantee for other materials.

Between the ends the force difference is $(K_f-K_b)(\Theta_s-\bar\alpha_sx)$, where $\bar\alpha_s=3.486$ ppm/K is the mean over the whole range. It is extremal where $\alpha_s=\bar\alpha_s$, at 448 K, and the bow there is about $-3.5$ µm.

If you instead match value and slope at 298 K, the second equation becomes $0.12t_1-4.08t_2=-0.5415$. This gives 0.532 and 0.148 µm. The back pair has $K_b=195478$ N/m, so at 673 K

$$S_f-S_b=(285000-195478)(1307.2-975)\times10^{-6}\simeq29.7\ \text{N/m},$$

a bow of 18.5 µm. This 18.5 µm and the $-3.5$ µm above both rest on constant film expansions. Tungsten's own expansion rises by roughly 0.5 ppm/K over this range. If it rises linearly by 0.55 ppm/K about the same mean of 4.5 ppm/K and the thicknesses are solved again, the slope-matched bow at 673 K falls to about 2 µm and the interior bow of the end-matched design becomes about $+1.5$ µm. A rise in the back films' expansions pushes the other way. The 111 µm of the single-nitride design depends only on mean expansions and does not change. For use at two known temperatures, matching the end values is better here. For small excursions about 298 K, matching the slope removes the first-order error.

**Q:** Which of these microns should I believe?

**A:** Gravity needs separate treatment. A horizontal wafer resting on a ring all around its edge sags by about 100 µm, nearly as much as the 111 µm failure; on three edge points its centre lies about 170 µm below the supports. For small bows the sag simply adds to the film bow, and it keeps its direction in space when the wafer is turned over. Averaging the bows measured with the front up and with the front down, both counted positive toward the front, therefore removes it to within a few microns here.

With gravity removed, the 111 µm failure is well above the other neglected effects sized here, but it depends on the nitride's expansion and modulus. An expansion error of 1 ppm/K changes $S_b$ by $125000\times10^{-6}\times375=46.9$ N/m and the bow by 29 µm. With a nitride modulus of 300 GPa instead of 200 GPa, and the same stress at 298 K, the bow at 673 K would be about $-132$ µm. If the two films' moduli drift unequally by an assumed 2%, the force error is about 10 N/m, or 6 µm.

Restoring the real film thicknesses in the layered-plate calculation changed the bow by at most 2.3 µm across the five designs at six temperatures from 298 to 673 K.

A temperature drop through the wafer also bends it. If heat flux $q$ crosses silicon of conductivity $k$, the thermal strain has gradient $\alpha_sq/k$, which is the magnitude of the curvature. A black face at 673 K radiating to cold surroundings loses 11.6 kW/m². With a rough $k=55$ W/m/K, the drop is 0.16 K and the bow is 9 µm. The few-micron residual of the two-film design is therefore not a prediction of achievable flatness.

**Q:** Without a back film, my wafer bows by a sizeable fraction of its thickness. Does the linear law still hold?

**A:** It begins to fail because a flat disc must stretch to become a bowl. For height $\kappa r^2/2$, in-plane force balance and a free edge give

$$\sigma_r=\frac{E\kappa^2}{16}(R^2-r^2),\qquad \sigma_\theta=(r\sigma_r)'=\frac{E\kappa^2}{16}(R^2-3r^2).$$

The prefactor follows from strain compatibility, $(r\varepsilon_\theta)'-\varepsilon_r=-\kappa^2r^2/2$. Over the disc, the averages of $\sigma_r^2$, $\sigma_\theta^2$ and $\sigma_r\sigma_\theta$ are $1/3$, $1$ and $0$ times $(E\kappa^2R^2/16)^2$. The energy per area is thus $(h/2E)(4/3)(E\kappa^2R^2/16)^2=Eh\kappa^4R^4/384$. Adding it to $U$, differentiating, and using $E=M_s(1-\nu)$ and $\kappa=2b/R^2$ gives

$$b\left[1+(1-\nu)\frac{b^2}{4h^2}\right]=b_{\rm linear}.$$

This treats silicon as isotropic and keeps the bowl spherical, so it is a size estimate. With the lowest in-plane Poisson ratio, 0.061, the estimate removes 10.6 µm from the 311 µm bow but only 0.5 µm from the 111 µm one. A wafer free to depart from a spherical shape loses somewhat more: about 15 µm and 0.75 µm for this isotropic plate, and about 13 µm and 0.7 µm with silicon's cubic elasticity.

**Q:** How close is this to a real metal-rich memory wafer?

**A:** The wafer size is standard, and film forces of hundreds of N/m are a plausible regime, but the uniform front film is a simplification. Patterned metal can pull differently along two directions. A uniform back film with equal biaxial stress cannot cancel that difference.

The model also assumes elastic, stable films. Deposited nitride can densify or lose hydrogen when heated, which changes $S_b$ permanently. Each 1% change at 673 K is 5.7 N/m, or about 3.5 µm of bow. The design therefore applies only over a temperature range in which each film follows the same stress curve on heating and on cooling. Measure $S(T)$ for each film through heating and cooling, then match those curves over the temperatures you need. The numerical output below lists the values for all five designs.

## Table of computed values

```
Wafer: thickness 775 um, radius 150 mm
Si c11, c12, c44: 166, 64, 80 GPa
Si biaxial modulus: 180.7 GPa
Si Poisson ratio in plane: 0.061 to 0.278
Si expansion at 298, 673 K: 2.60, 3.89 ppm/K; mean 3.486 ppm/K
Si thermal strain 298 to 673 K: 1307.2 ppm
W: modulus 570 GPa, expansion 4.5 ppm/K, stress 1000 MPa at 298 K, 783.3 MPa at 673 K
SiN: modulus 200 GPa, expansion 2.0 ppm/K, stress 800 MPa at 298 K, 911.4 MPa at 673 K
TiN: modulus 600 GPa, expansion 9.4 ppm/K, stress 500 MPa at 298 K, -830.7 MPa at 673 K
Bow per unit force mismatch: 0.6221 um per N/m
W thickness: 0.500 um
SiN thickness set at 298 K: 0.6250 um
SiN thickness set at 673 K: 0.4297 um
SiN, TiN, value and slope: 0.5323, 0.1484 um
SiN, TiN, values at ends: 0.5455, 0.1271 um
K of W, SiN(298 K design): 285000, 125000 N/m
K of back pair, slope and ends: 195478, 185389 N/m
Slope at 298 K, W and SiN: -0.5415, 0.0750 N/m/K
S at 298 K, W and SiN: 500.0, 500.0 N/m
S at 673 K, W and SiN: 391.6, 569.7 N/m
Mismatch at 673 K: -178.0 N/m = -11.11 eV/A^2
Bow, no back film: 311.1 um at 298 K, 243.6 um at 673 K
Bow, SiN set at 298 K: 0.0 um at 298 K, -110.8 um at 673 K
Bow, SiN set at 673 K: 97.2 um at 298 K, 0.0 um at 673 K
Bow, SiN+TiN, value and slope at 298 K: 0.0 um at 298 K, 18.5 um at 673 K
Bow, SiN+TiN, values at 298 and 673 K: 0.0 um at 298 K, 0.0 um at 673 K
Worst bow between matched ends: -3.45 um at 448 K
Mean Si expansion needed for second flat T: 6.45 ppm/K
Control film: modulus 285 GPa, expansion 6.4 ppm/K, 0.5 um, 1000 MPa
Control bow at 673 K with varying Si expansion: 29.5 um
Largest finite-thickness error, all designs: 2.32 um
Large-deflection loss, bare and residual bow: 10.6, 0.52 um
Gravity sag on edge support: 101 to 106 um
Radiative flux at 673 K, black face: 11.63 kW/m^2
Si conductivity used: 55 W/m/K
Temperature drop through wafer: 0.164 K, bow size 9.2 um
Bow from 2 percent unequal modulus drift: 6.2 um
Bow change per 1 ppm/K in SiN expansion: 29.2 um
Elastic energy stored in SiN at 673 K: 2.60 J/m^2
```
